**Energy-product ceiling and magnetic hardness**

The program examines the ceiling $\mu_0M_s^2/4$ and the stability condition $K>N\mu_0M_s^2/2$ for a large, perfect ellipsoid magnetized along its symmetry axis, which is also the easy axis. Here $M_s$ is the saturation magnetization, $K$ the anisotropy constant and $N$ the demagnetizing factor; $\alpha$ is the fraction of the anisotropy field at which reversal occurs. It asserts that a Coulomb sum over surface charge reproduces the internal field at an off-centre point, and that the integrated external field energy is half the energy product. It also asserts the instability thresholds of three twist profiles in a sphere, the exchange correction for the linear twist, and the weaker threshold for uniform rotation in a spheroid with $N=1/2$. Uniaxial and cubic magnetization loops, followed downhill in energy, agree with the ideal or anisotropy-limited product. With rough material inputs, the output gives ceilings of about 910, 45, 380 and 530 kJ/m³ for iron, barium hexaferrite, FePt and Nd$_2$Fe$_{14}$B. Iron fails the stability condition at $N=1/2$, which its ceiling requires, while the other three satisfy $K>\mu_0M_s^2$ even with $K$ lowered and $M_s$ raised by 10%.

## Check in Python

```python
"""
Ideal energy product and hardness of a permanent magnet.

Results under test:
  largest value of -B*H inside a magnet = mu0*Ms^2/4, at H = -Ms/2;
  a large perfect ellipsoid with its easy axis along the symmetry axis
  stays magnetized in its own demagnetizing field
  if K > N*mu0*Ms^2/2; if reversal occurs at a fraction alpha of the
  anisotropy field 2K/(mu0*Ms), the condition is K > N*mu0*Ms^2/(2*alpha).

Symbols: Ms saturation magnetization, K anisotropy constant, N demagnetizing
factor along the symmetry axis, A exchange stiffness, q = c/a axis ratio.
Reduced units: fields in Ms, energy densities in mu0*Ms^2, lengths in a.
Material constants are rough room-temperature inputs, not computed results.
"""
import numpy as np
from numpy.polynomial.legendre import leggauss, legvander
from scipy.constants import mu_0, pi
from scipy.integrate import quad
from scipy.optimize import brentq


def demag_axial(q):
    return quad(lambda t: t**2 / (t**2 + q**2 * (1 - t**2)), 0, 1)[0]


def demag_transverse(q):
    return quad(lambda t: 0.5 * (1 - t**2) * q**2
                / (q**2 * (1 - t**2) + t**2), 0, 1)[0]


def coulomb_field(q, point, n_t=240, n_phi=240):
    """Field of the surface charge of a spheroid with M = 1 along z."""
    t, weight = leggauss(n_t)
    phi = 2 * pi * np.arange(n_phi) / n_phi
    t_grid, phi_grid = np.meshgrid(t, phi, indexing="ij")
    s_grid = np.sqrt(1 - t_grid**2)
    source = np.array([s_grid * np.cos(phi_grid),
                       s_grid * np.sin(phi_grid), q * t_grid])
    separation = np.array(point)[:, None, None] - source
    distance = np.sqrt(np.sum(separation**2, axis=0))
    charge = t_grid * weight[:, None] * (2 * pi / n_phi)
    return np.sum(charge * separation / distance**3, axis=(1, 2)) / (4 * pi)


def external_energy(q):
    """External field energy per magnet volume, oblate coordinates."""
    n_axial = demag_axial(q)
    focal = np.sqrt(1 - q**2)
    xi_surface = q / focal

    def radial(xi):
        return 1 - xi * np.arctan(1 / xi)

    def slope(xi):
        return -np.arctan(1 / xi) + xi / (1 + xi**2)

    amplitude = n_axial * q / radial(xi_surface)
    integral = quad(lambda xi: (1 + xi**2) * slope(xi)**2 * 2 / 3
                    + radial(xi)**2 * 4 / 3, xi_surface, np.inf)[0]
    return pi * focal * amplitude**2 * integral / (4 * pi * q / 3)


def twist_critical_k(profile, derivative, exchange, eps=0.01):
    """K at which a small twist of a sphere costs no energy.

    exchange = A/(mu0*Ms^2*R^2); the stray energy is found from the
    Legendre components of the complete surface charge.
    """
    t, weight = leggauss(100)
    rho = np.sqrt(1 - t**2)
    sigma = t * np.sqrt(1 - (eps * profile(rho))**2)
    order = np.arange(41)
    components = (2 * order + 1) / 2 * (legvander(t, 40).T @ (weight * sigma))
    stray = 1.5 * np.sum(components**2 / (2 * order + 1)**2)
    uniform_components = ((2 * order + 1) / 2
                          * (legvander(t, 40).T @ (weight * t)))
    uniform = 1.5 * np.sum(uniform_components**2 / (2 * order + 1)**2)
    volume_weight = 1.5 * t**2 * weight
    m_phi = eps * profile(rho)
    m_phi_slope = eps * derivative(rho)
    m_z_slope = -m_phi * m_phi_slope / np.sqrt(1 - m_phi**2)
    gradient = m_phi_slope**2 + (m_phi / rho)**2 + m_z_slope**2
    exchange_cost = exchange * np.sum(volume_weight * gradient)
    return ((uniform - stray - exchange_cost)
            / np.sum(volume_weight * m_phi**2))


def loop_product(k, cubic=False):
    """Largest -B*H on a loop followed downhill in energy."""
    theta = np.linspace(0, pi, 721)
    cosine = np.cos(theta)
    anisotropy = k * np.sin(theta)**2
    if cubic:
        anisotropy = anisotropy * cosine**2
    position, best = 0, 0.0
    for h in np.linspace(0, 1, 20001):
        while (position < 720 and
               anisotropy[position + 1] + h * cosine[position + 1]
               < anisotropy[position] + h * cosine[position]):
            position += 1
        best = max(best, h * (cosine[position] - h))
    return best


def limited_product(k, alpha=1.0):
    h = min(2 * alpha * k, 0.5)
    return h * (1 - h)


# Uniform internal field and the best free-standing spheroid
q_best = brentq(lambda q: demag_axial(q) - 0.5, 0.1, 0.99)
for q_test in (q_best, 0.8):
    field = coulomb_field(q_test, (0.3, 0.1, 0.15))
    assert np.allclose(field, [0, 0, -demag_axial(q_test)], atol=1e-6)

# External energy equals half of the energy product
for q_test in (q_best, 0.3, 0.8):
    n_test = demag_axial(q_test)
    assert abs(external_energy(q_test) - n_test * (1 - n_test) / 2) < 1e-7
energy_best = external_energy(q_best)

# Twisting modes of a sphere, whose demagnetizing factor is 1/3
profiles = [(lambda r: r, lambda r: np.ones_like(r)),
            (lambda r: r**3, lambda r: 3 * r**2),
            (lambda r: r - r**3, lambda r: 1 - 3 * r**2)]
for profile, derivative in profiles:
    assert abs(twist_critical_k(profile, derivative, 0.0) - 1 / 6) < 1e-4
    assert twist_critical_k(profile, derivative, 0.002) < 1 / 6
exchange_test = 0.002
k_twist_large = twist_critical_k(*profiles[0], 0.0)
k_twist_finite = twist_critical_k(*profiles[0], exchange_test)
assert abs(k_twist_finite - (1 / 6 - 5 * exchange_test)) < 1e-4

# Uniform rotation of the best spheroid gives a weaker threshold
k_rotation = (demag_axial(q_best) - demag_transverse(q_best)) / 2
assert abs(k_rotation - 1 / 8) < 1e-7

# Loops on both sides of the change from limited to ideal product
for k_test in (0.05, 0.1, 0.2, 0.3, 1.0):
    for cubic_test in (False, True):
        assert abs(loop_product(k_test, cubic_test)
                   - limited_product(k_test)) < 1e-4

print("GENERAL RESULTS")
print(f"best spheroid axis ratio c/a = {q_best:.4f}")
print(f"its demagnetizing factor N = {demag_axial(q_best):.4f}")
print(f"external energy / (mu0 Ms^2) = {energy_best:.5f}")
print(f"energy product / (mu0 Ms^2) = {2 * energy_best:.5f}")
print(f"sphere: twist threshold K/(mu0 Ms^2), large = {k_twist_large:.4f}")
print(f"sphere: chosen A/(mu0 Ms^2 R^2) = {exchange_test:.4f}")
print(f"sphere: linear-twist threshold with this exchange = {k_twist_finite:.4f}")
print(f"best spheroid: uniform-rotation threshold = {k_rotation:.4f}")
print("REQUIRED K/(mu0 Ms^2)")
for alpha in (1.0, 0.5, 0.25):
    print(f"alpha = {alpha:.2f}: best shape {0.5 / (2 * alpha):.2f}, "
          f"plate {1 / (2 * alpha):.2f}")

# Rough inputs: Ms in MA/m, K in MJ/m^3, cubic anisotropy or not
materials = {
    "Fe": (1.7, 0.05, True),
    "BaFe12O19": (0.38, 0.33, False),
    "FePt": (1.1, 6.6, False),
    "Nd2Fe14B": (1.3, 4.9, False),
}
kj_per_mgoe = 100 / (4 * pi)
print("MATERIALS (Ms and K are rough room-temperature inputs)")
for name, (ms_mega, k_mega, is_cubic) in materials.items():
    ms, k_si = ms_mega * 1e6, k_mega * 1e6
    scale = mu_0 * ms**2
    ratio = k_si / scale
    ideal = scale / 4 / 1e3
    anisotropy_field = 2 * k_si / (mu_0 * ms) / 1e6
    alpha_needed = 1 / (4 * ratio)
    reached = loop_product(ratio, is_cubic) * scale / 1e3
    assert abs(reached - limited_product(ratio) * scale / 1e3) < 1e-4 * scale / 1e3
    pessimistic_ratio = 0.9 * k_si / (mu_0 * (1.1 * ms)**2)
    optimistic_ratio = 1.1 * k_si / (mu_0 * (0.9 * ms)**2)
    if name == "Fe":
        assert optimistic_ratio < 0.25
    else:
        assert pessimistic_ratio > 1
        assert abs(reached - ideal) < 1e-6 * ideal
    print(f"{name}: Ms = {ms_mega:.2f} MA/m, K = {k_mega:.2f} MJ/m^3")
    print(f"  mu0 Ms^2 = {scale / 1e6:.2f} MJ/m^3, "
          f"K/(mu0 Ms^2) = {ratio:.3f}")
    print(f"  ideal product = {ideal:.0f} kJ/m^3 "
          f"= {ideal / kj_per_mgoe:.1f} MGOe")
    print(f"  anisotropy field = {anisotropy_field:.3f} MA/m, "
          f"field needed = {ms_mega / 2:.2f} MA/m")
    print(f"  alpha needed at best shape = {alpha_needed:.3f}")
    print(f"  K/(mu0 Ms^2) with K -10%, Ms +10% = {pessimistic_ratio:.3f}")
    if name == "Fe":
        quarter = limited_product(ratio, 0.25) * scale / 1e3
        print(f"  anisotropy-limited product, alpha 1 = "
              f"{limited_product(ratio) * scale / 1e3:.0f} kJ/m^3")
        print(f"  anisotropy-limited product, alpha 1/4 = {quarter:.0f} kJ/m^3")
        print(f"  small-K estimate 2K = {2 * k_si / 1e3:.0f} kJ/m^3")

print("all tests passed")
```

Output:

```
GENERAL RESULTS
best spheroid axis ratio c/a = 0.5509
its demagnetizing factor N = 0.5000
external energy / (mu0 Ms^2) = 0.12500
energy product / (mu0 Ms^2) = 0.25000
sphere: twist threshold K/(mu0 Ms^2), large = 0.1667
sphere: chosen A/(mu0 Ms^2 R^2) = 0.0020
sphere: linear-twist threshold with this exchange = 0.1567
best spheroid: uniform-rotation threshold = 0.1250
REQUIRED K/(mu0 Ms^2)
alpha = 1.00: best shape 0.25, plate 0.50
alpha = 0.50: best shape 0.50, plate 1.00
alpha = 0.25: best shape 1.00, plate 2.00
MATERIALS (Ms and K are rough room-temperature inputs)
Fe: Ms = 1.70 MA/m, K = 0.05 MJ/m^3
  mu0 Ms^2 = 3.63 MJ/m^3, K/(mu0 Ms^2) = 0.014
  ideal product = 908 kJ/m^3 = 114.1 MGOe
  anisotropy field = 0.047 MA/m, field needed = 0.85 MA/m
  alpha needed at best shape = 18.158
  K/(mu0 Ms^2) with K -10%, Ms +10% = 0.010
  anisotropy-limited product, alpha 1 = 97 kJ/m^3
  anisotropy-limited product, alpha 1/4 = 25 kJ/m^3
  small-K estimate 2K = 100 kJ/m^3
BaFe12O19: Ms = 0.38 MA/m, K = 0.33 MJ/m^3
  mu0 Ms^2 = 0.18 MJ/m^3, K/(mu0 Ms^2) = 1.819
  ideal product = 45 kJ/m^3 = 5.7 MGOe
  anisotropy field = 1.382 MA/m, field needed = 0.19 MA/m
  alpha needed at best shape = 0.137
  K/(mu0 Ms^2) with K -10%, Ms +10% = 1.353
FePt: Ms = 1.10 MA/m, K = 6.60 MJ/m^3
  mu0 Ms^2 = 1.52 MJ/m^3, K/(mu0 Ms^2) = 4.341
  ideal product = 380 kJ/m^3 = 47.8 MGOe
  anisotropy field = 9.549 MA/m, field needed = 0.55 MA/m
  alpha needed at best shape = 0.058
  K/(mu0 Ms^2) with K -10%, Ms +10% = 3.229
Nd2Fe14B: Ms = 1.30 MA/m, K = 4.90 MJ/m^3
  mu0 Ms^2 = 2.12 MJ/m^3, K/(mu0 Ms^2) = 2.307
  ideal product = 531 kJ/m^3 = 66.7 MGOe
  anisotropy field = 5.999 MA/m, field needed = 0.65 MA/m
  alpha needed at best shape = 0.108
  K/(mu0 Ms^2) with K -10%, Ms +10% = 1.716
all tests passed
```
